**Born charges and optical-phonon coupling in a silicon model**

The program examines why silicon has no dipolar Fröhlich coupling and what short-range coupling remains. Here $Z^*$ is the Born charge, $Q$ the dynamical quadrupole, $q$ the phonon wavevector, and $D$ the electron matrix element for unit amplitude on both atoms. It asserts that Berry-phase Born charges vanish in perfect and uniformly strained silicon models, while an artificial polar crystal has a nonzero charge that agrees with its finite-wavelength response. It also asserts that the induced charge scales as $q$ in the polar crystal and as $q^2$ in the silicon model. Frozen displacements and a supercell splitting test the short-range matrix elements, and explicit sums test the golden-rule rate. The output shows zero lowest-order intravalley optical coupling at the Delta minimum, but an opposite-valley LO coupling of 1.875 eV/angstrom. For the stated electron at 300 K, the model g-type rate is 0.137 per ps; this is neither a measured rate nor the total scattering rate. The printed estimates show that f-type processes and the quadrupole potential can be comparable with this model coupling.

## Verification by program

```python
"""
Result under test: inversion makes the Born charges of diamond-structure Si
zero, so optical phonons have no 1/q dipole potential. Short-range coupling
survives between Delta valleys; a finite quadrupole potential also remains.

Model: nearest-neighbour sp3s* tight binding, hopping ~ 1/length**2.
Position is diagonal in the atomic orbitals (no intra-atomic dipoles).
Z: Born charge in e; Q: dynamical quadrupole in e angstrom;
D: matrix element in eV/angstrom for unit amplitude on both atoms;
q: phonon wavevector; k: electron wavevector. Energies in eV, lengths in A.
The polar crystal is an artificial control, not a real material.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar

# Rough silicon parameters and an empirical sp3s* parameter set.
a = 5.43
bond_length = a * np.sqrt(3) / 4
volume = a**3 / 4
eps_r = 12.0
cell0 = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
pos0 = np.array([[0, 0, 0], [a / 4, a / 4, a / 4]])
site = np.array([-4.2, 1.715, 1.715, 1.715, 6.685])
Vss = -8.3 / 4
Vsp = 5.7292 * np.sqrt(3) / 4
Vxp = 5.3749 * np.sqrt(3) / 4
Vpps = (1.715 + 2 * 4.575) / 4
Vppp = (1.715 - 4.575) / 4
nonpolar = np.tile(site, 2)
polar = np.concatenate([site + 1.0, site - 1.0])


def hopping(d):
    length = np.linalg.norm(d)
    n = d / length
    t = np.zeros((5, 5))
    t[0, 0] = Vss
    t[0, 1:4], t[1:4, 0] = Vsp * n, -Vsp * n
    t[4, 1:4], t[1:4, 4] = Vxp * n, -Vxp * n
    t[1:4, 1:4] = (Vpps - Vppp) * np.outer(n, n) + Vppp * np.eye(3)
    return t * (bond_length / length)**2


def find_bonds(cell, pos):
    found = []
    shifts = np.array(list(itertools.product(range(-2, 3), repeat=3)))
    for i in range(len(pos)):
        for j in range(len(pos)):
            vectors = pos[j] - pos[i] + shifts @ cell
            lengths = np.linalg.norm(vectors, axis=1)
            for d in vectors[(lengths > 0.1) & (lengths < 1.25*bond_length)]:
                found.append((i, j, d))
    assert len(found) == 4 * len(pos)
    return found


def hamiltonian(k, bonds, onsite):
    size = len(onsite)
    h = np.zeros(k.shape[:-1] + (size, size), complex)
    h += np.diag(onsite)
    for i, j, d in bonds:
        block = np.multiply.outer(np.exp(1j * (k @ d)), hopping(d))
        h[..., 5*i:5*i+5, 5*j:5*j+5] += block
    return h


def mesh(cell, n):
    recip = 2 * np.pi * np.linalg.inv(cell).T
    f = np.arange(n) / n
    grid = np.stack(np.meshgrid(f, f, f, indexing="ij"), -1)
    return grid @ recip, recip


def berry_phases(cell, pos, onsite, n):
    k, recip = mesh(cell, n)
    vec = np.linalg.eigh(hamiltonian(k, find_bonds(cell, pos), onsite))[1]
    occ = vec[..., :4]
    phases = []
    for axis in range(3):
        following = np.roll(occ, -1, axis=axis)
        where = [slice(None)] * 5
        where[axis] = -1
        factor = np.repeat(np.exp(-1j * (pos @ recip[axis])), 5)
        following[tuple(where)] *= factor[:, None]
        overlap = occ.conj().swapaxes(-1, -2) @ following
        phases.append(-np.angle(np.prod(np.linalg.det(overlap), axis=axis)))
    return np.array(phases)


def born_charge(atom, cell, pos, onsite, n, directions=(0, 1, 2)):
    step = 0.01
    columns = []
    for direction in directions:
        plus, minus = pos.copy(), pos.copy()
        plus[atom, direction] += step
        minus[atom, direction] -= step
        change = (berry_phases(cell, plus, onsite, n)
                  - berry_phases(cell, minus, onsite, n))
        change = np.angle(np.exp(1j * change)).mean(axis=(1, 2))
        electron_shift = change @ cell / (2 * np.pi * 2 * step)
        columns.append(4 * np.eye(3)[direction] - 2 * electron_shift)
    return np.array(columns).T


bonds0 = find_bonds(cell0, pos0)
gradients = []
for i, j, d in bonds0:
    step = 1e-4
    gradients.append(np.array([(hopping(d + step*e) - hopping(d - step*e))
                               / (2*step) for e in np.eye(3)]))


def coupling_operator(k, q, displacement):
    h = np.zeros(k.shape[:-1] + (10, 10), complex)
    for (i, j, d), gradient in zip(bonds0, gradients):
        relative = np.exp(1j*(q @ d))*displacement[j] - displacement[i]
        block = np.einsum("a,aij->ij", relative, gradient)
        h[..., 5*i:5*i+5, 5*j:5*j+5] += np.multiply.outer(
            np.exp(1j*(k @ d)), block)
    return h


def induced_charge(q, displacement, onsite, n=14):
    k = mesh(cell0, n)[0]
    k1, k2 = k - q/2, k + q/2
    e1, c1 = np.linalg.eigh(hamiltonian(k1, bonds0, onsite))
    e2, c2 = np.linalg.eigh(hamiltonian(k2, bonds0, onsite))
    transition = (c2.conj().swapaxes(-1, -2)
                  @ coupling_operator(k1, q, displacement) @ c1)
    overlap = c1.conj().swapaxes(-1, -2) @ c2
    overlap = overlap.swapaxes(-1, -2)
    up = (transition[..., 4:, :4] * overlap[..., 4:, :4]
          / (e1[..., None, :4] - e2[..., 4:, None]))
    down = (transition[..., :4, 4:] * overlap[..., :4, 4:]
            / (e2[..., :4, None] - e1[..., None, 4:]))
    delta_n = 2 * (up.sum((-1, -2)) + down.sum((-1, -2))).mean()
    pop = 2*(abs(c1[..., :4])**2).sum(-1).mean((0, 1, 2))
    charge = 4 - pop.reshape(2, 5).sum(1)
    return -1j*np.sum(charge*(displacement @ q)) - delta_n


# Born charges: perfect, strained with an internal shift, and polar control.
z1 = born_charge(0, cell0, pos0, nonpolar, 8)
z2 = born_charge(1, cell0, pos0, nonpolar, 8)
strain = np.array([[.01, .006, 0], [.006, -.005, .004], [0, .004, .008]])
deform = np.eye(3) + strain
strained_pos = pos0 @ deform
strained_pos[1] += [0.01, -0.015, 0.02]
z_strained = born_charge(1, cell0 @ deform, strained_pos, nonpolar, 8)
assert max(abs(z1).max(), abs(z2).max(), abs(z_strained).max()) < 1e-7
z_coarse = born_charge(1, cell0, pos0, polar, 10, (2,))[2, 0]
z_fine = born_charge(1, cell0, pos0, polar, 20, (2,))[2, 0]
z_polar = (4*z_fine - z_coarse) / 3
z_other = born_charge(0, cell0, pos0, polar, 10, (2,))[2, 0]
assert abs(z_polar) > 0.1
assert abs(z_other + z_coarse) < 1e-7

# Finite-wavelength charge response independently checks the Berry phases.
small_q = 0.02
z_axis = np.array([0., 0., 1.])
one_atom = np.array([[0., 0., 0.], [0., 0., 1.]])
rho_p1 = induced_charge(small_q*z_axis, one_atom, polar)
rho_p2 = induced_charge(2*small_q*z_axis, one_atom, polar)
z_response = -rho_p1.imag / small_q
dipole_power = np.log2(abs(rho_p2/rho_p1))
assert abs(z_response/z_polar - 1) < 0.02
assert abs(dipole_power - 1) < 0.03


def optical_charge(q_size, direction):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    return induced_charge(q_size*n, np.array([-n, n]), nonpolar)


rho_n1 = optical_charge(small_q, (1, 1, 1))
rho_n2 = optical_charge(2*small_q, (1, 1, 1))
quadrupole_power = np.log2(abs(rho_n2/rho_n1))
assert abs(quadrupole_power - 2) < 0.03
rho_112 = optical_charge(small_q, (1, 1, 2))
rho_100 = optical_charge(small_q, (1, 0, 0))
angular_ratio = (2/6**1.5) / (1/3**1.5)
assert abs(abs(rho_112/rho_n1) - angular_ratio) < 0.02
assert abs(rho_100/rho_n1) < 1e-3
q_model = abs(rho_n1)/small_q**2/(6/3**1.5)

# Conduction valley and short-range electron-phonon matrix elements.
unit = 2*np.pi/a
x_axis = np.array([1., 0., 0.])


def conduction_energy(k):
    return np.linalg.eigvalsh(hamiltonian(k, bonds0, nonpolar))[4]


fit = minimize_scalar(lambda f: conduction_energy(f*unit*x_axis),
                      bounds=(0.5, 1.0), method="bounded",
                      options={"xatol": 1e-8})
valley = fit.x
k_valley = valley*unit*x_axis
k_L = np.ones(3)*unit/2
assert 0.6 < valley < 0.98
assert fit.fun < min(conduction_energy(np.zeros(3)), conduction_energy(k_L))


def matrix_elements(k, final_k):
    start = np.linalg.eigh(hamiltonian(k, bonds0, nonpolar))[1][:, 4]
    end = np.linalg.eigh(hamiltonian(final_k, bonds0, nonpolar))[1][:, 4]
    result = np.zeros((2, 3), complex)
    for atom in range(2):
        for axis in range(3):
            displacement = np.zeros((2, 3))
            displacement[atom, axis] = 1
            operator = coupling_operator(k, final_k-k, displacement)
            result[atom, axis] = end.conj() @ operator @ start
    return result


m_delta = matrix_elements(k_valley, k_valley)
D_delta = np.linalg.norm(m_delta[1] - m_delta[0])
assert D_delta < 1e-6
n111 = np.ones(3)/np.sqrt(3)
m_L = matrix_elements(k_L, k_L)
D_L = ((m_L[1] - m_L[0]) @ n111).real
energies = []
for sign in (-1, 1):
    moved = pos0 + sign*1e-3*np.array([-n111, n111])
    h = hamiltonian(k_L, find_bonds(cell0, moved), nonpolar)
    energies.append(np.linalg.eigvalsh(h)[4])
D_L_frozen = (energies[1]-energies[0])/2e-3
assert abs(D_L) > 0.1 and abs(D_L-D_L_frozen) < 1e-3*abs(D_L)

m_g = matrix_elements(k_valley, -k_valley)
D_LO = abs(m_g[0, 0]+m_g[1, 0])
D_LA = abs(m_g[0, 0]-m_g[1, 0])
D_g_all = np.sqrt(2)*np.linalg.norm(m_g)
assert D_LO > 0.1 and D_LA < 1e-6 and abs(D_g_all-D_LO) < 1e-6
k_y = valley*unit*np.array([0., 1., 0.])
D_f_all = np.sqrt(2)*np.linalg.norm(matrix_elements(k_valley, k_y))

# A commensurate frozen LO wave splits a folded pair of opposite valleys.
super_cell = a*np.array([[2, 0, 0], [0, .5, .5], [0, .5, -.5]])
layers = []
for layer in range(8):
    yz = [(0, 0), (.25, .25), (.5, 0), (.75, .25)][layer % 4]
    layers.append([layer/4, *yz])
super_pos = a*np.array(layers)
k_test = 0.75*unit*x_axis
m_test = matrix_elements(k_test, -k_test)
D_test = abs(m_test[0, 0]+m_test[1, 0])
amplitude = 0.002
super_pos[:, 0] += amplitude*np.cos(1.5*unit*super_pos[:, 0])
super_h = hamiltonian(k_test, find_bonds(super_cell, super_pos),
                      np.tile(site, 8))
super_e = np.linalg.eigvalsh(super_h)
D_super = (super_e[17]-super_e[16])/amplitude
assert abs(D_super/D_test-1) < 0.02

# Coulomb sheets test the Poisson factor, without using its Fourier form.
period = 10.0
x = (np.arange(20000)+0.5)*period/20000
wave = 2*np.pi/period
sheet = np.cos(wave*x)*period/len(x)
potential_0 = -2*np.pi*np.sum(x*sheet)
potential_half = -2*np.pi*np.sum(abs(x-period/2)*sheet)
assert abs((potential_0-potential_half)*wave**2/(8*np.pi)-1) < 1e-5

# Angular average of the quadrupole for all three optical polarizations.
c, weights = np.polynomial.legendre.leggauss(12)
phi = np.arange(32)*2*np.pi/32
s = np.sqrt(1-c**2)
nx, ny = np.outer(s, np.cos(phi)), np.outer(s, np.sin(phi))
nz = c[:, None]
square = 4*((nx*ny)**2+(ny*nz)**2+(nz*nx)**2)
angular_mean = np.sum(weights[:, None]*square)/(2*len(phi))
assert abs(angular_mean-4/5) < 1e-10

# Example: a room-temperature electron, with rough Si band and phonon data.
temperature, energy, phonon = 300.0, 0.10, 0.06
mass_l, mass_t = 0.92, 0.19
mass_d = (mass_l*mass_t**2)**(1/3)
mass_si = 28.085*sc.atomic_mass
kinetic = sc.hbar**2/(sc.m_e*sc.e)*1e20
kT = sc.k*temperature/sc.e
occupation = 1/np.expm1(phonon/kT)
k_e = np.sqrt(2*mass_d*energy/kinetic)

# Grid oscillator gives the one-cell phonon amplitude squared.
cell_kinetic = kinetic*sc.m_e/(2*mass_si)
amp2_formula = cell_kinetic/(2*phonon)
grid = np.linspace(-8, 8, 401)*np.sqrt(amp2_formula)
dx = grid[1]-grid[0]
osc = (np.diag(cell_kinetic/dx**2+phonon**2*grid**2/(2*cell_kinetic))
       - cell_kinetic/(2*dx**2)*(np.eye(401, k=1)+np.eye(401, k=-1)))
ground = np.linalg.eigh(osc)[1][:, 0]
amp2_grid = np.sum(ground**2*grid**2)
assert abs(amp2_grid/amp2_formula-1) < 0.002


def direct_density(final_energy):
    width = 0.05*final_energy
    top = final_energy+6*width
    kl = np.linspace(-1, 1, 111)*np.sqrt(2*mass_l*top/kinetic)
    kt = np.linspace(-1, 1, 111)*np.sqrt(2*mass_t*top/kinetic)
    e = kinetic/2*(kl[:, None, None]**2/mass_l
                   + (kt[None, :, None]**2+kt[None, None, :]**2)/mass_t)
    delta = np.exp(-((e-final_energy)/width)**2/2)/(np.sqrt(2*np.pi)*width)
    return delta.sum()*(kl[1]-kl[0])*(kt[1]-kt[0])**2/(2*np.pi)**3


def closed_rate(final_energy, quanta):
    density = ((2*mass_d*sc.m_e)**1.5*np.sqrt(final_energy*sc.e)
               / (4*np.pi**2*sc.hbar**3))
    mass_density = 2*mass_si/(volume*1e-30)
    omega = phonon*sc.e/sc.hbar
    return (np.pi*(D_LO*sc.e*1e10)**2*density*quanta
            / (mass_density*omega))*1e-12


absorption = closed_rate(energy+phonon, occupation)
emission = closed_rate(energy-phonon, occupation+1)
direct = (2*np.pi*sc.e/sc.hbar*D_LO**2*amp2_grid*volume
          * (occupation*direct_density(energy+phonon)
             + (occupation+1)*direct_density(energy-phonon)))*1e-12
rate = absorption+emission
assert abs(direct/rate-1) < 0.01

# Rough sizes of omitted effects for this same electron. The quadrupole values
# sum three optical polarizations and weight all directions of q equally.
coulomb = sc.e/(4*np.pi*sc.epsilon_0)*1e10
field_factor = 4*np.pi*coulomb/(volume*eps_r)
D_frohlich = field_factor*2*abs(z_polar)/k_e
q_rough = 7.0
D_quad_model = field_factor*q_model*np.sqrt(angular_mean)
D_quad_rough = field_factor*q_rough*np.sqrt(angular_mean)
m_intra = matrix_elements(k_valley, k_valley+k_e*n111)
D_intra = np.linalg.norm(m_intra[1]-m_intra[0])
shifted = k_valley+k_e*np.array([0., 1., 0.])
D_shifted = np.sqrt(2)*np.linalg.norm(matrix_elements(shifted, -k_valley))
alpha = 0.5


def nonparabolic_factor(e):
    return np.sqrt(1+alpha*e)*(1+2*alpha*e)


carrier_density = 1e17
states = 12*(mass_d*kT/(2*np.pi*kinetic))**1.5*1e24
filling = carrier_density/states*np.exp(-(energy-phonon)/kT)

print(f"Lattice constant, rough Si: {a:.2f} angstrom")
print(f"Largest |Z*|, perfect Si model: {max(abs(z1).max(), abs(z2).max()):.1e} e")
print(f"Largest |Z*|, strained Si model: {abs(z_strained).max():.1e} e")
print(f"Polar control site shifts: +/-{(polar[0]-polar[5])/2:.1f} eV")
print(f"Polar control Z*, Berry phase: {z_polar:.4f} e")
print(f"Polar control Z*, charge response: {z_response:.4f} e")
print(f"Power of q in charge, polar control: {dipole_power:.3f}")
print(f"Power of q in charge, Si model: {quadrupole_power:.3f}")
print(f"Quadrupole size, Si model: {q_model:.3f} e angstrom")
print(f"Valley position, fraction of Gamma-X: {valley:.3f}")
print(f"Delta intravalley optical D at q=0: {D_delta:.1e} eV/angstrom")
print(f"L intravalley optical |D| at q=0: {abs(D_L):.3f} eV/angstrom")
print(f"L frozen-displacement |D|: {abs(D_L_frozen):.3f} eV/angstrom")
print(f"Opposite-valley LO D: {D_LO:.3f} eV/angstrom")
print(f"Opposite-valley LO D, converted: {D_LO*1e8:.3e} eV/cm")
print(f"Opposite-valley LA D: {D_LA:.1e} eV/angstrom")
print(f"Test D at 0.75 Gamma-X, matrix: {D_test:.3f} eV/angstrom")
print(f"Test D at 0.75 Gamma-X, supercell: {D_super:.3f} eV/angstrom")
print(f"Temperature: {temperature:.0f} K")
print(f"Electron energy above valley: {energy:.2f} eV")
print(f"Phonon energy, rough Si: {phonon:.2f} eV")
print(f"Valley masses, rough Si: {mass_l:.2f}, {mass_t:.2f} electron masses")
print(f"Density-of-states mass: {mass_d:.3f} electron masses")
print(f"Phonon occupation: {occupation:.4f}")
print(f"One-cell phonon amplitude: {np.sqrt(amp2_formula):.4f} angstrom")
print(f"g-type absorption rate: {absorption:.3f} 1/ps")
print(f"g-type emission rate: {emission:.3f} 1/ps")
print(f"g-type total rate: {rate:.3f} 1/ps")
print(f"g-type rate from explicit sums: {direct:.3f} 1/ps")
print(f"g-type scattering time: {1/rate:.3f} ps")
print(f"Electron wavevector scale: {k_e:.4f} 1/angstrom")
print(f"Relative permittivity, rough Si: {eps_r:.0f}")
print(f"Polar-control Frohlich D at that q: {D_frohlich:.3f} eV/angstrom")
print(f"f-type D, all six branches: {D_f_all:.3f} eV/angstrom")
print(f"Four f valleys / g strength: {4*(D_f_all/D_LO)**2:.3f}")
print(f"Finite-q intravalley optical D: {D_intra:.3f} eV/angstrom")
print(f"Quadrupole rms D, all optical branches, model: {D_quad_model:.3f} eV/angstrom")
print(f"Quadrupole size, rough real Si: {q_rough:.0f} e angstrom")
print(f"Quadrupole rms D, all optical branches, rough real Si: {D_quad_rough:.1f} eV/angstrom")
print(f"Rough quadrupole, all optical branches / g strength: {(D_quad_rough/D_LO)**2:.2f}")
print(f"Shifted-start all-branch D / g D: {D_shifted/D_LO:.3f}")
print(f"Nonparabolicity, rough Si: {alpha:.1f} 1/eV")
print(f"Density-of-states factor, emission: {nonparabolic_factor(energy-phonon):.3f}")
print(f"Density-of-states factor, absorption: {nonparabolic_factor(energy+phonon):.3f}")
print(f"Carrier density for filling estimate: {carrier_density:.0e} 1/cm3")
print(f"Final-state filling after emission: {filling:.2e}")
print("OK")
```

Printed output:

```
Lattice constant, rough Si: 5.43 angstrom
Largest |Z*|, perfect Si model: 6.2e-15 e
Largest |Z*|, strained Si model: 3.0e-14 e
Polar control site shifts: +/-1.0 eV
Polar control Z*, Berry phase: -1.8854 e
Polar control Z*, charge response: -1.8849 e
Power of q in charge, polar control: 0.998
Power of q in charge, Si model: 1.997
Quadrupole size, Si model: 2.900 e angstrom
Valley position, fraction of Gamma-X: 0.731
Delta intravalley optical D at q=0: 3.1e-16 eV/angstrom
L intravalley optical |D| at q=0: 1.720 eV/angstrom
L frozen-displacement |D|: 1.720 eV/angstrom
Opposite-valley LO D: 1.875 eV/angstrom
Opposite-valley LO D, converted: 1.875e+08 eV/cm
Opposite-valley LA D: 5.6e-26 eV/angstrom
Test D at 0.75 Gamma-X, matrix: 1.759 eV/angstrom
Test D at 0.75 Gamma-X, supercell: 1.759 eV/angstrom
Temperature: 300 K
Electron energy above valley: 0.10 eV
Phonon energy, rough Si: 0.06 eV
Valley masses, rough Si: 0.92, 0.19 electron masses
Density-of-states mass: 0.321 electron masses
Phonon occupation: 0.1089
One-cell phonon amplitude: 0.0249 angstrom
g-type absorption rate: 0.023 1/ps
g-type emission rate: 0.115 1/ps
g-type total rate: 0.137 1/ps
g-type rate from explicit sums: 0.137 1/ps
g-type scattering time: 7.285 ps
Electron wavevector scale: 0.0919 1/angstrom
Relative permittivity, rough Si: 12
Polar-control Frohlich D at that q: 15.466 eV/angstrom
f-type D, all six branches: 1.769 eV/angstrom
Four f valleys / g strength: 3.557
Finite-q intravalley optical D: 0.009 eV/angstrom
Quadrupole rms D, all optical branches, model: 0.977 eV/angstrom
Quadrupole size, rough real Si: 7 e angstrom
Quadrupole rms D, all optical branches, rough real Si: 2.4 eV/angstrom
Rough quadrupole, all optical branches / g strength: 1.58
Shifted-start all-branch D / g D: 0.985
Nonparabolicity, rough Si: 0.5 1/eV
Density-of-states factor, emission: 1.050
Density-of-states factor, absorption: 1.206
Carrier density for filling estimate: 1e+17 1/cm3
Final-state filling after emission: 7.76e-04
OK
```
